\section*{Rate contribution of a narrow Feshbach resonance}

\subsection*{1. Premises and conventions}

Two distinguishable partners of reduced mass $\mu$ collide and either separate unreacted or rearrange into products. The total angular momentum $J$, its projection and the parity are conserved, so the scattering matrix splits into blocks that do not depend on the projection. A channel of a block is specified by the arrangement, the internal level and the orbital angular momentum. Spins are omitted, and $\beta=1/k_{\mathrm B}T$.

\begin{enumerate}
\item[P1.] \emph{Populations.} The gas is dilute. The relative motion is Maxwellian, and a chosen set of reactant levels $i$, with energies $\varepsilon_i$ and degeneracies $g_i$, has a Boltzmann distribution at the same temperature. The set may comprise all levels, or the rotational levels of one vibrational state. The total energy $E$ is measured from the lowest populated level. The channels of the populated levels form the group $r$, the product channels the group $p$.
\item[P2.] \emph{Isolated resonance.} One block, of angular momentum $J$, contains a single normalised closed-channel state $|b\rangle$ coupled to the continuum. The rest of that block, with projector $P$, is spanned by the scattering states of $PHP$.
\item[P3.] \emph{No background reaction.} The scattering matrix $S^0$ of $PHP$ has no elements between product channels and other channels.
\item[P4.] \emph{Constant widths.} The channels coupled to $|b\rangle$ are open for all $E>0$ and belong to $r$ or $p$. The level shift and the partial widths defined in Section 3 are taken as constants for $E>0$, and the shifted level $E_0$ is positive.
\end{enumerate}

\subsection*{2. The rate constant as an energy integral}

Define the cumulative reaction probability
\begin{equation}
N^J(E)=\sum_{c\in r}\sum_{c'\in p}\bigl|S^J_{c'c}(E)\bigr|^2 ,
\label{eq:Ndef}
\end{equation}
where the sums run over the open channels of both parities. At relative momentum $q$, with $E=\varepsilon_i+q^2/2\mu$, the partial-wave formula gives the reaction cross section of level $i$, averaged over its $g_i$ states:
\begin{equation}
\sigma_i=\frac{\pi\hbar^2}{g_i q^2}\sum_J(2J+1)\sum_{c\in i}\sum_{c'\in p}\bigl|S^J_{c'c}\bigr|^2 .
\label{eq:sigma}
\end{equation}
The reactant partition function per unit volume is
\begin{equation}
Q_r=\sum_i g_i\int_0^\infty\frac{4\pi q^2\,dq}{(2\pi\hbar)^3}\,e^{-\beta E}
=\Bigl(\frac{\mu k_{\mathrm B}T}{2\pi\hbar^2}\Bigr)^{3/2}\sum_i g_i e^{-\beta\varepsilon_i}.
\label{eq:Q}
\end{equation}
By P1 the rate constant is the average of speed times cross section with the same weight:
\begin{equation}
k\,Q_r=\sum_i g_i\int_0^\infty\frac{4\pi q^2\,dq}{(2\pi\hbar)^3}\,\frac{q}{\mu}\,\sigma_i\,e^{-\beta E}.
\label{eq:average}
\end{equation}
Insert \eqref{eq:sigma} and use $(q/\mu)\,dq=dE$. The factors $g_i$ and $q^2$ cancel, and the constants combine to $4\pi^2\hbar^2/(2\pi\hbar)^3=1/2\pi\hbar$. At fixed $E$ the sum over levels with $\varepsilon_i<E$ collects all open channels of $r$, so
\begin{equation}
k\,Q_r=\frac{1}{2\pi\hbar}\sum_J(2J+1)\int_0^\infty N^J(E)\,e^{-\beta E}\,dE .
\label{eq:rate}
\end{equation}
The blocks contribute additively. From here on $N^J$ and $k$ denote the contribution of the block that contains $|b\rangle$.

\subsection*{3. The scattering matrix}

Let $|c,E\rangle$ be the scattering states of $PHP$ with an incoming wave in channel $c$, normalised as $\langle c,E|c',E'\rangle=\delta_{cc'}\delta(E-E')$. Define
\begin{equation}
E_b=\langle b|H|b\rangle,\qquad W_c(E)=\langle c,E|H|b\rangle .
\end{equation}
Write the full scattering state as $|\psi_c\rangle=P|\psi_c\rangle+a_c|b\rangle$. Projecting $(E-H)|\psi_c\rangle=0$ on $P$ and on $|b\rangle$ gives
\begin{equation}
(E-PHP)\,P|\psi_c\rangle=a_c\,PH|b\rangle,\qquad
(E-E_b)\,a_c=\langle b|HP|\psi_c\rangle .
\label{eq:coupled}
\end{equation}
The solution of the first equation with no additional incoming wave is
\begin{equation}
P|\psi_c\rangle=|c,E\rangle+a_c\sum_{c'}\int dE'\,\frac{W_{c'}(E')}{E-E'+i0}\,|c',E'\rangle .
\end{equation}
Substitution in the second gives $(E-E_b)\,a_c=W_c^*(E)+\Lambda(E)\,a_c$, with the self-energy
\begin{equation}
\Lambda(E)=\sum_{c'}\int dE'\,\frac{|W_{c'}(E')|^2}{E-E'+i0}=\Delta-\frac{i}{2}\Gamma .
\end{equation}
The last form follows from $1/(x\pm i0)=\mathrm{PV}(1/x)\mp i\pi\delta(x)$. The principal value is the shift $\Delta$, and the delta function gives the widths
\begin{equation}
\Gamma_c=2\pi|W_c|^2,\qquad
\Gamma_r=\sum_{c\in r}\Gamma_c,\qquad
\Gamma_p=\sum_{c\in p}\Gamma_c,\qquad
\Gamma=\Gamma_r+\Gamma_p .
\end{equation}
Widths are energies, and by P4 no other channel adds to $\Gamma$. With $E_0=E_b+\Delta$,
\begin{equation}
a_c=\frac{W_c^*}{E-E_0+i\Gamma/2}.
\end{equation}
The two-potential formula, written in the basis $|c,E\rangle$, reads $S^J=S^0U$ with $U_{c'c}=\delta_{c'c}-2\pi i\,W_{c'}a_c$. In terms of the column vector $\gamma_c=\sqrt{2\pi}\,W_c$, for which $|\gamma_c|^2=\Gamma_c$, this is the Breit--Wigner form
\begin{equation}
U=1-\frac{i\,\gamma\gamma^\dagger}{E-E_0+i\Gamma/2}.
\label{eq:U}
\end{equation}
Since $\gamma^\dagger\gamma=\Gamma$, the matrix $\Pi=\gamma\gamma^\dagger/\Gamma$ is an orthogonal projector, and
\begin{equation}
U=(1-\Pi)+\frac{E-E_0-i\Gamma/2}{E-E_0+i\Gamma/2}\,\Pi .
\end{equation}
The coefficient of $\Pi$ has unit modulus, so $U$ is unitary. Its pole lies at $E_0-i\Gamma/2$. The time factor $e^{-iEt/\hbar}$ at this energy has squared modulus $e^{-\Gamma t/\hbar}$, which defines the lifetime $\tau=\hbar/\Gamma$. Since $S^J=S^0U$, the resonant amplitude leaving in channel $c'$ is proportional to $(S^0\gamma)_{c'}$. The vector $S^0\gamma$ has squared norm $\Gamma$, and by P3 its product part has squared norm $\Gamma_p$, so the decay leads to products with probability $\Gamma_p/\Gamma$.

\subsection*{4. The cumulative reaction probability}

By P3 the product block of $S^0$ is unitary by itself. It preserves the norm of the product part of each column of $U$, and therefore drops out of \eqref{eq:Ndef}. For $c\in r$ and $c'\in p$ the unit matrix in \eqref{eq:U} does not contribute:
\begin{equation}
|U_{c'c}|^2=\frac{\Gamma_{c'}\Gamma_c}{(E-E_0)^2+\Gamma^2/4}.
\end{equation}
The double sum factorises:
\begin{equation}
N^J(E)=\frac{\Gamma_r\Gamma_p}{(E-E_0)^2+\Gamma^2/4}.
\label{eq:N}
\end{equation}
This is a Lorentzian of full width $\Gamma$ at half maximum. Its height is
\begin{equation}
N^J(E_0)=\frac{4\Gamma_r\Gamma_p}{\Gamma^2}=1-\Bigl(\frac{\Gamma_r-\Gamma_p}{\Gamma}\Bigr)^2\le 1 ,
\label{eq:peak}
\end{equation}
whatever the number of coupled channels, with equality at $\Gamma_r=\Gamma_p$. The substitution $E-E_0=\Gamma u/2$ gives the area under the Lorentzian on the whole real line:
\begin{equation}
\int_{-\infty}^{\infty}N^J\,dE=\frac{2\Gamma_r\Gamma_p}{\Gamma}\int_{-\infty}^{\infty}\frac{du}{1+u^2}=\frac{2\pi\Gamma_r\Gamma_p}{\Gamma}.
\label{eq:area}
\end{equation}

\subsection*{5. The thermal integral and its narrow limit}

Introduce
\begin{equation}
x=\beta(E-E_0),\qquad \eta=\frac{\beta\Gamma}{2},\qquad \xi=\beta E_0 .
\end{equation}
Inserting \eqref{eq:N} in \eqref{eq:rate} and taking out the area \eqref{eq:area} gives
\begin{equation}
k\,Q_r=(2J+1)\,\frac{\Gamma_r\Gamma_p}{\hbar\Gamma}\,e^{-\beta E_0}\,F,\qquad
F=\frac1\pi\int_{-\xi}^{\infty}\frac{\eta\,e^{-x}}{x^2+\eta^2}\,dx .
\label{eq:kF}
\end{equation}
To evaluate $F$, write $\eta/(x^2+\eta^2)=\mathrm{Im}\,(x-i\eta)^{-1}$ and set $t=x-i\eta$. The path runs below the real axis and does not cross the cut of the exponential integral $\mathrm{E}_1(z)=\int_z^\infty e^{-t}\,dt/t$, taken along the negative real axis. Hence
\begin{equation}
F=\frac1\pi\,\mathrm{Im}\bigl[e^{-i\eta}\,\mathrm{E}_1(-\xi-i\eta)\bigr].
\label{eq:F}
\end{equation}
Now expand in $\eta$ at fixed $\xi>0$. The principal-value identity of Section 3 gives $\mathrm{E}_1(-\xi-i0)=-\mathrm{Ei}(\xi)+i\pi$, where $\mathrm{Ei}(\xi)=\mathrm{PV}\!\int_{-\infty}^{\xi}e^t\,dt/t$. The derivative $\mathrm{E}_1'(z)=-e^{-z}/z$ equals $e^\xi/\xi$ at $z=-\xi$. The bracket in \eqref{eq:F} is therefore
\begin{equation}
(1-i\eta)\Bigl[-\mathrm{Ei}(\xi)+i\pi-i\eta\,\frac{e^\xi}{\xi}\Bigr]+O(\eta^2),
\end{equation}
and its imaginary part yields
\begin{equation}
F=1+\frac{\eta}{\pi}\Bigl[\mathrm{Ei}(\xi)-\frac{e^\xi}{\xi}\Bigr]+O(\eta^2).
\label{eq:F1}
\end{equation}
Thus $F\to1$ as $\Gamma\to0$ at fixed $E_0$ and $T$. Writing $k=k_0F$, the narrow-resonance rate constant is
\begin{equation}
\boxed{\;k_0\,Q_r=(2J+1)\,\frac{\Gamma_r\Gamma_p}{\hbar\,(\Gamma_r+\Gamma_p)}\,e^{-E_0/k_{\mathrm B}T}\;}
\label{eq:result}
\end{equation}

The replacement of $k$ by $k_0$ rests on P1--P4, on $\Gamma\ll k_{\mathrm B}T$, and on the smallness of the first-order term in \eqref{eq:F1}. That term has two limiting forms.
\begin{itemize}
\item For $\xi\ll1$ the bracket tends to $-1/\xi$, and the term is $-\Gamma/2\pi E_0$. This is the fraction of the Lorentzian area cut off by the threshold. The condition is $\Gamma\ll E_0$.
\item For $\xi\gg1$ the asymptotic series $\mathrm{Ei}(\xi)\sim e^\xi(1/\xi+1/\xi^2+\dots)$ makes the term $\eta e^\xi/\pi\xi^2$. The same value results from setting $x^2+\eta^2\approx\xi^2$ in \eqref{eq:kF}, so it comes from the wing of the resonance near threshold, where the Boltzmann factor is largest. The condition is
\begin{equation}
\frac{\Gamma\,k_{\mathrm B}T}{2\pi E_0^2}\,e^{E_0/k_{\mathrm B}T}\ll1 .
\label{eq:wing}
\end{equation}
\end{itemize}

\subsection*{6. The smaller partial width limits the rate}

Let $\Gamma_<$ and $\Gamma_>$ be the smaller and the larger of $\Gamma_r$ and $\Gamma_p$, both nonzero. Then $\Gamma_r\Gamma_p/\Gamma=\Gamma_</(1+\Gamma_</\Gamma_>)$, so
\begin{equation}
\frac{\Gamma_<}{2}\le\frac{\Gamma_r\Gamma_p}{\Gamma}<\Gamma_< .
\label{eq:bounds}
\end{equation}
Equation \eqref{eq:result} can be arranged as
\begin{equation}
k_0=K\,\frac{\Gamma_r}{\hbar}\,\frac{\Gamma_p}{\Gamma},\qquad
K=\frac{(2J+1)\,e^{-\beta E_0}}{Q_r}.
\end{equation}
Here $K$ is the equilibrium constant for forming a level of energy $E_0$ and degeneracy $2J+1$ from the reactants. By detailed balance $K\Gamma_r/\hbar$ is the rate constant of capture into that level, and $\Gamma_p/\Gamma$ is the fraction that goes on to products. For $\Gamma_r\ll\Gamma_p$, $k_0\approx K\Gamma_r/\hbar$: capture limits the rate. For $\Gamma_p\ll\Gamma_r$, $k_0\approx K\Gamma_p/\hbar$: the level has its equilibrium population, and its decay to products limits the rate. At fixed $E_0$ and $T$ the sensitivities are
\begin{equation}
\frac{\partial\ln k_0}{\partial\ln\Gamma_r}=\frac{\Gamma_p}{\Gamma},\qquad
\frac{\partial\ln k_0}{\partial\ln\Gamma_p}=\frac{\Gamma_r}{\Gamma}.
\label{eq:sens}
\end{equation}

\subsection*{7. Illustration: a model of Cl + HD($v=1$)}

Take a structureless Cl atom of mass $34.97$ amu and HD of mass $3.022$ amu, so that $\mu=2.78$ amu. The populated levels are the rotational levels of $v=1$ at $T=300$ K. They are modelled as a rigid rotor, $\varepsilon_j=Bj(j+1)$ and $g_j=2j+1$, with an assumed $B=5.5$ meV.

Assume one resonance with $J=4$ at $E_0=100$ meV above the $v=1$, $j=0$ threshold. It couples to the $v=1$, $j=0$ channel with an assumed $\Gamma_r=0.2$ meV, and to product channels (HCl + D and DCl + H together), taken as open at that threshold, with an assumed $\Gamma_p=1.8$ meV. Its couplings to all other channels, including those of $v=0$, are set to zero. The results below are those of this model.

The total width is $\Gamma=2$ meV, and the lifetime is $\tau=0.329$ ps. The peak height \eqref{eq:peak} is $0.360$. The combination $\Gamma_r\Gamma_p/\Gamma=0.180$ meV lies within the bounds \eqref{eq:bounds} and corresponds to a frequency $\Gamma_r\Gamma_p/\hbar\Gamma=2.73 \times 10^{11}\ \mathrm{s^{-1}}$.

The rotational sum in \eqref{eq:Q} is $5.05$, which gives $Q_r=2.29 \times 10^{25}\ \mathrm{cm^{-3}}$. With $\xi=3.87$ and $e^{-\xi}=0.0209$, equation \eqref{eq:result} gives
\begin{equation}
k_0=2.25 \times 10^{-15}\ \mathrm{cm^3\,s^{-1}} .
\end{equation}
By \eqref{eq:sens} the sensitivities to $\Gamma_r$ and $\Gamma_p$ are $0.90$ and $0.10$: capture from $v=1$ is the limiting step.

For the finite width, $\eta=0.0387$, equation \eqref{eq:F} gives $F=1.068$, against $1.068$ from the first-order form \eqref{eq:F1}. The rate constant of the model is then
\begin{equation}
k=k_0F=2.40 \times 10^{-15}\ \mathrm{cm^3\,s^{-1}} .
\end{equation}
At $T=150$ K the same resonance has $\Gamma/k_{\mathrm B}T=0.155$, but the left side of \eqref{eq:wing} is $0.94$ and $F=2.39$. At this temperature the low-energy wing raises $k$ to more than twice $k_0$, although $\Gamma$ is below a fifth of $k_{\mathrm B}T$.